\begin{equation}
P(q^2)=\frac{q^2}{\pi}\int_{4m^2}^{\infty}\! ds\,\frac{\mathrm{Im}\,P(s)}{s\,(s-q^2-i0)},\qquad
\mathrm{Im}\,P(s)=\frac{\alpha}{3}R(s),\qquad
R(s)=\Bigl(1+\frac{2m^2}{s}\Bigr)\sqrt{1-\frac{4m^2}{s}} .
\label{main}
\end{equation}
The comments below derive these three formulas, turn them into a potential, and evaluate the resulting shift of the 2S level of hydrogen.

\paragraph{Comment 1: premises and conventions.}
Units are $\hbar=c=1$, the metric is $(+,-,-,-)$, and $\alpha=e^2/4\pi$ with $e>0$. One lepton field $\psi$ of mass $m$ and charge $-e$ couples through $\mathcal L_{\rm int}=-j^\mu A_\mu$, with the conserved current $j^\mu=-e\,\bar\psi\gamma^\mu\psi$. Four premises are used.
\begin{enumerate}
\item $P$ is taken to first order in $\alpha$, so the current correlator is that of the free lepton field.
\item The correlator is transverse, as gauge invariance demands.
\item The local terms left open by time ordering are those of a counterterm proportional to $F_{\mu\nu}F^{\mu\nu}$.
\item Charge is renormalised on shell: the photon pole at $q^2=0$ has unit residue, hence $P(0)=0$.
\end{enumerate}

\paragraph{Comment 2: what $P$ is, and its sign.}
In Feynman gauge the free photon propagator is $-ig_{\mu\nu}/(q^2+i0)$. Transversality allows one scalar function $G$ in the correlator:
\begin{equation}
T^{\mu\nu}(q)=\int d^4x\,e^{iqx}\langle 0|T j^\mu(x)j^\nu(0)|0\rangle
=i\,(q^\mu q^\nu-q^2g^{\mu\nu})\,G(q^2).
\label{T}
\end{equation}
The second-order term of the perturbation series carries $(-i)^2/2!$, and the two ways of attaching the external photons cancel the $2!$. The corrected propagator is therefore
\begin{equation}
\frac{-ig_{\mu\nu}}{q^2}+\Bigl(\frac{-i}{q^2}\Bigr)^2(-i)^2\,T_{\mu\nu}
=\frac{-ig_{\mu\nu}}{q^2}\,(1+G)+\frac{i\,q_\mu q_\nu}{q^4}\,G .
\end{equation}
The last term vanishes between conserved currents. Each further insertion multiplies the $g_{\mu\nu}$ part by another factor $G$, and the formal geometric series gives
\begin{equation}
D_{\mu\nu}=\frac{-ig_{\mu\nu}}{q^2\,[1+P(q^2)]},\qquad P=-G .
\label{D}
\end{equation}

\paragraph{Comment 3: the correlator without time ordering.}
Insert a complete set of states of momentum $p_n$ between the currents. Translation invariance gives $\langle0|j^\mu(x)|n\rangle=e^{-ip_nx}\langle0|j^\mu(0)|n\rangle$, so that
\begin{equation}
w^{\mu\nu}(p)=\int d^4x\,e^{ipx}\langle0|j^\mu(x)j^\nu(0)|0\rangle
=\sum_n(2\pi)^4\delta^4(p-p_n)\,\langle0|j^\mu(0)|n\rangle\langle n|j^\nu(0)|0\rangle .
\end{equation}
Lorentz covariance and parity leave the tensors $p^\mu p^\nu$ and $g^{\mu\nu}$. Current conservation, $p_\mu w^{\mu\nu}=0$, fixes their combination:
\begin{equation}
w^{\mu\nu}(p)=2\pi\,\theta(p^0)\,(p^\mu p^\nu-p^2g^{\mu\nu})\,\sigma(p^2).
\label{w}
\end{equation}
The sign of $\sigma$ follows in the frame $p=(\sqrt s,\mathbf 0)$. There $w^{11}=2\pi s\,\sigma(s)$, while the sum over states makes $w^{11}$ a sum of absolute squares. Hence $\sigma(s)\ge0$.

\paragraph{Comment 4: where $R(s)$ comes from.}
Acting on the vacuum, the free current creates a lepton of momentum $k$ and an antilepton of momentum $k'$. With $s=(k+k')^2$ one has $k\cdot k'=(s-2m^2)/2$. The amplitude is $-e\,\bar v(k')\gamma^\mu u(k)$. Contract the indices, sum over spins, and use $\gamma^\mu(\slashed k+m)\gamma_\mu=-2\slashed k+4m$:
\begin{align}
e^2\,\mathrm{Tr}\bigl[(\slashed k'-m)\gamma^\mu(\slashed k+m)\gamma_\mu\bigr]
&=e^2(-8\,k\cdot k'-16m^2)\nonumber\\
&=-4e^2(s+2m^2).
\label{trace}
\end{align}
This does not depend on direction, so it multiplies the two-body phase space. In the rest frame of the pair, with $E=\sqrt{k^2+m^2}$ and $k$ now the magnitude of the three-momentum,
\begin{equation}
\Phi_2=\int\frac{d^3k}{(2\pi)^3(2E)^2}\,2\pi\,\delta(\sqrt s-2E)
=\frac1{4\pi}\int\frac{k^2\,dk}{E^2}\,\delta(\sqrt s-2E)
=\frac1{8\pi}\sqrt{1-\frac{4m^2}{s}} .
\label{phase}
\end{equation}
The last step uses $k\,dk=E\,dE$, the factor $1/2$ from the delta function, and $k/E=\sqrt{1-4m^2/s}$ at $E=\sqrt s/2$. The trace of (\ref{w}) is $w^\mu{}_\mu=-6\pi s\,\sigma(s)$. Equating it to the product of (\ref{trace}) and (\ref{phase}) gives
\begin{equation}
\sigma(s)=\frac{e^2}{12\pi^2}\,R(s)=\frac{\alpha}{3\pi}\,R(s)\qquad(s>4m^2),
\label{sigma}
\end{equation}
and $\sigma=0$ below $4m^2$, where no pair can be formed.

\paragraph{Comment 5: from the ordinary product to the time-ordered one.}
Let $\Delta_+(x;s)=\int d^4p\,(2\pi)^{-3}\theta(p^0)\delta(p^2-s)e^{-ipx}$. Equation (\ref{w}) then reads, in position space,
\begin{equation}
\langle0|j^\mu(x)j^\nu(0)|0\rangle=\int ds\,\sigma(s)\,(-\partial^\mu\partial^\nu+g^{\mu\nu}\Box)\,\Delta_+(x;s).
\end{equation}
The opposite operator order has $\Delta_+(-x;s)$ in its place. Time ordering of $\Delta_+$ itself yields the Feynman function:
\begin{equation}
\theta(x^0)\Delta_+(x;s)+\theta(-x^0)\Delta_+(-x;s)
=\int\frac{d^4q}{(2\pi)^4}\,\frac{i\,e^{-iqx}}{q^2-s+i0}.
\end{equation}
To use it, the derivatives must be moved to the left of the step functions. At $x^0=0$ the difference $\Delta_+(x;s)-\Delta_+(-x;s)$ vanishes and its time derivative is $-i\delta^3(\mathbf x)$. The terms produced by the move therefore sit at the point $x=0$, and their Fourier transform is a polynomial in $q$. By premises 2 and 3 the total local term is a constant times $q^\mu q^\nu-q^2g^{\mu\nu}$. With the integral cut off at $s=\Lambda^2$, comparison with (\ref{T}) gives
\begin{equation}
G(q^2)=\int_{4m^2}^{\Lambda^2}\!ds\,\frac{\sigma(s)}{q^2-s+i0}+C_\Lambda .
\end{equation}

\paragraph{Comment 6: why there is one subtraction.}
Since $R\to1$ at large $s$, the integral for $G$ grows as $\ln\Lambda$. With $P=-G$, the condition $P(0)=0$ sets $C_\Lambda=\int ds\,\sigma(s)/s$, and
\begin{equation}
P(q^2)=\int_{4m^2}^{\Lambda^2}\!ds\,\sigma(s)\Bigl[\frac1{s-q^2-i0}-\frac1s\Bigr]
=q^2\int_{4m^2}^{\Lambda^2}\!ds\,\frac{\sigma(s)}{s\,(s-q^2-i0)} .
\label{sub}
\end{equation}
The integrand now falls as $1/s^2$, so the limit $\Lambda\to\infty$ exists. The factor $q^2$ in front is thus the trace of charge renormalisation.

The imaginary part follows from $\mathrm{Im}\,(s-q^2-i0)^{-1}=\pi\,\delta(s-q^2)$. For $q^2>4m^2$ it gives $\mathrm{Im}\,P(q^2)=\pi\sigma(q^2)=\alpha R(q^2)/3$. Inserting $\sigma=\mathrm{Im}\,P/\pi$ in (\ref{sub}) completes the proof of (\ref{main}). As a function of complex $q^2$, the integral is analytic outside the cut $[4m^2,\infty)$ and real on the real axis below the cut.

\paragraph{Comment 7: agreement with the Feynman-parameter form.}
Substitute $s=4m^2/(1-v^2)$. Then $ds/s=2v\,dv/(1-v^2)$ and $R=v(3-v^2)/2$, so that
\begin{equation}
P(q^2)=\frac{\alpha q^2}{3\pi}\int_0^1dv\,\frac{v^2(3-v^2)}{4m^2-q^2(1-v^2)} .
\label{v}
\end{equation}
For $q^2<4m^2$, the numerator and denominator are recognised as the result of an integration by parts:
\begin{align}
P(q^2)&=-\frac{\alpha}{2\pi}\int_0^1dv\,(1-v^2)\ln\Bigl[1-\frac{(1-v^2)q^2}{4m^2}\Bigr]\nonumber\\
&=-\frac{2\alpha}{\pi}\int_0^1dx\,x(1-x)\ln\Bigl[1-\frac{x(1-x)q^2}{m^2}\Bigr].
\label{feyn}
\end{align}
In the first line the antiderivative of $1-v^2$ is $v-v^3/3$. It vanishes at $v=0$, and the logarithm vanishes at $v=1$, so no boundary term remains. The second line sets $x=(1+v)/2$ and uses the symmetry under $x\to1-x$.

Continued to $q^2+i0$ above threshold, the logarithm has imaginary part $-\pi$ wherever its argument is negative. This happens for $|2x-1|<\beta$ with $\beta=\sqrt{1-4m^2/q^2}$, and
\begin{equation}
\mathrm{Im}\,P=2\alpha\int_{(1-\beta)/2}^{(1+\beta)/2}dx\,x(1-x)=\frac{\alpha}{3}\,\frac{\beta(3-\beta^2)}{2}=\frac{\alpha}{3}R(q^2).
\end{equation}
The cut of the logarithm and the sum over pair states give the same function.

\paragraph{Comment 8: the coefficient at small $q^2$.}
For $|q^2|\ll4m^2$ set $q^2=0$ in the denominator of (\ref{v}):
\begin{equation}
P(q^2)\to\frac{\alpha q^2}{12\pi m^2}\int_0^1dv\,(3v^2-v^4)
=\frac{\alpha q^2}{12\pi m^2}\cdot\frac45=\frac{\alpha q^2}{15\pi m^2}.
\label{low}
\end{equation}
In terms of $s$ the same integral is $\int_{4m^2}^\infty ds\,R(s)/s^2=1/(5m^2)$.

\paragraph{Comment 9: the potential as a sum of Yukawa terms.}
Let a fixed point charge $Ze$ act on an electron of charge $-e$. A static source transfers no energy, so $q^2=-\mathbf q^2$, and (\ref{D}) changes the Coulomb potential to
\begin{equation}
V(\mathbf q)=-\frac{4\pi Z\alpha}{\mathbf q^2\,[1+P(-\mathbf q^2)]}
\simeq-4\pi Z\alpha\Bigl[\frac1{\mathbf q^2}+\frac{\alpha}{3\pi}\int_{4m^2}^\infty\frac{ds}{s}\,\frac{R(s)}{s+\mathbf q^2}\Bigr].
\end{equation}
Here $1/(1+P)\simeq1-P$ was used, to first order in $\alpha$. The sign matters: $P$ is negative for spacelike $q^2$, so the attraction is strengthened. Because $4\pi/(\mathbf q^2+s)$ is the Fourier transform of $e^{-\sqrt s\,r}/r$, the added term, the Uehling potential, is
\begin{equation}
U(r)=-\frac{Z\alpha}{r}\,\frac{\alpha}{3\pi}\int_{4m^2}^\infty\frac{ds}{s}\,R(s)\,e^{-\sqrt s\,r}.
\label{U}
\end{equation}
Each $s$ contributes a Yukawa term of mass $\sqrt s\ge2m$ with a positive weight.

\paragraph{Comment 10: the average over the 2S state.}
The atom is described by a fixed nucleus, a nonrelativistic electron and first-order perturbation theory in $U$. The lepton in the loop is taken to be the electron too, so $m$ is the electron mass throughout. With $a=1/(Z\alpha m)$ the 2S density is
\begin{equation}
|\psi(r)|^2=\frac{1}{8\pi a^3}\Bigl(1-\frac{r}{2a}\Bigr)^2e^{-r/a}.
\end{equation}
Put $y=\sqrt s\,a$. The integrals $\int_0^\infty r^n e^{-(1+y)r/a}dr=n!\,[a/(1+y)]^{n+1}$ for $n=1,2,3$ give
\begin{equation}
\Bigl\langle\frac{e^{-\sqrt s\,r}}{r}\Bigr\rangle
=\frac{1+2y^2}{4a(1+y)^4}
=\frac{1}{2a^3s}\,h(\epsilon),\qquad
h(\epsilon)=\frac{1+\epsilon^2/2}{(1+\epsilon)^4},\qquad \epsilon=\frac1y .
\label{avg}
\end{equation}
Insert this in (\ref{U}) and separate the integral $1/(5m^2)$ found in Comment 8:
\begin{equation}
\Delta E_{2S}=-\frac{\alpha(Z\alpha)^4m}{30\pi}\,\varrho,\qquad
\varrho=\frac54\int_0^1dv\,v^2(3-v^2)\,h(\epsilon),\qquad
\epsilon=\frac{Z\alpha}{2}\sqrt{1-v^2}.
\label{shift}
\end{equation}
The weight in $\varrho$ integrates to one. For $\epsilon>0$ one has $(1+\epsilon)^4>1+\epsilon^2/2$, hence $h<1$. Also $h>(1+\epsilon)^{-4}\ge1-4\epsilon\ge1-2Z\alpha$. Therefore
\begin{equation}
1-2Z\alpha<\varrho<1 .
\label{bound}
\end{equation}
Setting $\varrho=1$ amounts to using (\ref{low}) for all $\mathbf q$. The potential is then the contact term $-\frac{4Z\alpha^2}{15m^2}\,\delta^3(\mathbf r)$, whose average with $|\psi(0)|^2=1/(8\pi a^3)$ is again the prefactor in (\ref{shift}).

\paragraph{Comment 11: the number for hydrogen.}
Take $Z=1$, restore $m\to m_ec^2$, and divide by Planck's constant. The contact term shifts the 2S level by
\begin{equation}
\frac{\Delta E_{2S}}{h}\Big|_{\varrho=1}=-\frac{\alpha^5m_ec^2}{30\pi h},
\end{equation}
which is −27.1 MHz. The integral in (\ref{shift}) gives $\varrho=$ 0.9911, above the lower bound of 0.9854 from (\ref{bound}). The full Yukawa superposition then yields −26.9 MHz. Both values round to -27 MHz: vacuum polarisation lowers the level, as the positive weight in (\ref{U}) requires.